# Attachment-limited electromigration bunching: square-root coarsening and the leading pairing rate: verification in Python

```python
# Result under test: for attachment-limited electromigration bunching without
# sublimation, the mean number N of steps per bunch obeys N^2 = C*tau, and
# equal bunches pair at the rate 12/N^2, independent of repulsion at large N.
# u = terrace width / mean width l0;  tau = r*t with r = (k c0 Omega) f / 2
# f = drift force / kT;  beta = 2 Omega A / (kT f l0^4), A/l^2 = repulsion energy
# eps = l0/(2d), d = D/k attachment length (eps = 0: attachment-limited)
import numpy as np
from scipy import constants as const, sparse
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded, eigvalsh
from scipy.special import beta as beta_function


def lap(a):
    return np.roll(a, -1) + np.roll(a, 1) - 2 * a


def rhs(u, b, e=0.0):
    return -lap((u - b * lap(u**-3.0)) / (1 + e * u))


# ---------- example inputs (rough typical values) ----------
T = 1200.0               # K
field = 5.0              # V/cm
charge = 0.1             # effective charge, units of e
l0 = 30.0                # nm
lattice = 0.543          # nm
A = 0.05                 # eV nm
mobility = 6.0e5         # k c0 Omega, nm/s
d = 300.0                # nm
pressure = 1.0e-9        # Torr, vapour pressure of Si
t_end = 900.0            # s
kT = const.k * T / const.e
omega = np.sqrt(3) / 8 * lattice**2
height = lattice / np.sqrt(3)
f = charge * field * 1e-7 / kT
r = mobility * f / 2
beta = 2 * omega * A / (kT * f * l0**4)
eps = l0 / (2 * d)

# ---------- test: microscopic steps against the scaled equation ----------
rng = np.random.default_rng(4)
m = 8
widths = 1 + 0.3 * rng.uniform(-1, 1, m)
widths *= l0 * m / widths.sum()
positions = np.concatenate(([0.0], np.cumsum(widths)[:-1]))


def terraces(x):
    return np.append(np.diff(x), x[0] + m * l0 - x[-1])


def energy(x):
    return np.sum(A / terraces(x)**2)


c_eq = np.empty(m)       # equilibrium density at each step, units of c0
for i in range(m):
    shift = np.zeros(m)
    shift[i] = 0.01
    slope = (energy(positions + shift) - energy(positions - shift)) / 0.02
    c_eq[i] = 1 + omega * slope / kT
flux = np.empty(m)       # exact solution c = j/(d f) + C exp(f x), j = J/k
for i in range(m):
    left, right = c_eq[i], c_eq[(i + 1) % m]
    grow = np.exp(f * widths[i])
    matrix = [[1 + 1 / (d * f), 1.0], [1 - 1 / (d * f), -grow]]
    flux[i] = mobility * np.linalg.solve(matrix, [left, -right])[0]
velocity = np.roll(flux, 1) - flux
micro = np.roll(velocity, -1) - velocity
scaled = r * l0 * rhs(widths / l0, beta, eps)
micro_error = np.max(abs(micro - scaled)) / np.max(abs(scaled))
assert micro_error < 1e-3   # neglected terms are of order f*l and mu/kT

# ---------- test: linear growth of a small ripple ----------
index = np.arange(60)
for waves in (5, 10, 20):
    q = 2 * np.pi * waves / 60
    ripple = np.cos(q * index)
    measured = rhs(1 + 1e-6 * ripple, beta) @ ripple / (1e-6 * ripple @ ripple)
    s = 2 - 2 * np.cos(q)
    assert abs(measured - (s - 3 * beta * s**2)) < 1e-4
fastest_wavelength = 2 * np.pi / np.arccos(1 - 1 / (12 * beta))


# ---------- steady bunch: N steps, one wide terrace (index 0) ----------
def steady_bunch(N, b):
    n = np.arange(1, N)
    w = n * (N - n) / (2 * b)
    band = np.full((3, N - 1), -b)
    band[1] = 2 * b
    for _ in range(200):
        u = w**(-1 / 3)
        source = 1 - u
        edge = b * (N - u.sum())**-3.0
        source[0] += edge
        source[-1] += edge
        w = solve_banded((1, 1), band, source)
    u = w**(-1 / 3)
    u = np.concatenate(([N - u.sum()], u))
    assert np.max(abs(rhs(u, b))) < 1e-8
    return u


def width_law(N, b):
    return (2 * b * N)**(1 / 3) * beta_function(2 / 3, 2 / 3)


def tightest_law(N, b):
    return (8 * b / N**2)**(1 / 3)


shape = {}
for b in (1e-3, 1e-1):
    u = steady_bunch(256, b)
    shape[b] = u[1:].sum()
    assert abs(shape[b] / width_law(256, b) - 1) < 0.05
    assert abs(u.min() / tightest_law(256, b) - 1) < 0.04


# ---------- test: pairing rates from the full linearized step equations ----
def bloch_matrix(N, q):
    S = 2 * np.eye(N, dtype=complex)
    S -= np.eye(N, k=1) + np.eye(N, k=-1)
    S[-1, 0] -= np.exp(1j * q)
    S[0, -1] -= np.exp(-1j * q)
    return S


def pairing_rate(N, b, q=np.pi):
    u = steady_bunch(N, b)
    S = bloch_matrix(N, q)
    H = S - 3 * b * (S * u**-4.0) @ S
    values = eigvalsh((H + H.conj().T) / 2)
    assert values[-1] > 0 > values[-2]     # a single unstable mode
    return values[-1]


def pairing_rate_finite_d(N, b, e):
    u = steady_bunch(N, b * (1 + e))
    S = bloch_matrix(N, np.pi)
    inner = np.eye(N) / (1 + e) - 3 * b * S * u**-4.0
    return np.linalg.eigvals((S / (1 + e * u)) @ inner).real.max()


scaled_rate = {}
for b in (1e-3, 1e-1):
    scaled_rate[b] = 128**2 * pairing_rate(128, b)
    assert abs(scaled_rate[b] / 12 - 1) < 0.03
quarter = 128**2 * pairing_rate(128, 1e-3, np.pi / 2)
assert abs(quarter / 3 - 1) < 0.03
e_test = 0.2
finite_d = 128**2 * pairing_rate_finite_d(128, 1e-3, e_test)
finite_d_law = 12 / ((1 + e_test) * (1 + 3 * e_test))
assert abs(finite_d / finite_d_law - 1) < 0.04

# ---------- simulation of many steps from a disordered start ----------
M = 900
S = sparse.diags([-1.0, -1.0, 2.0, -1.0, -1.0], [1 - M, -1, 0, 1, M - 1],
                 shape=(M, M), format="csc")
S2 = (S @ S).tocsc()


def step_rhs(t, u):
    if u.min() <= 0:                 # crossed steps: solver must retry
        return np.full(M, np.nan)
    return rhs(u, beta)


def step_jacobian(t, u):
    return (S - 3 * beta * S2 @ sparse.diags(u**-4.0)).tocsc()


start = 1 + 0.1 * rng.standard_normal(M)
start /= start.mean()
tau_end = r * t_end
times = np.geomspace(tau_end / 8, tau_end, 25)
run = solve_ivp(step_rhs, (0, tau_end), start, method="BDF", t_eval=times,
                jac=step_jacobian, rtol=1e-3, atol=1e-4)
assert run.success and run.y.min() > 0
assert np.max(abs(run.y.mean(axis=0) - 1)) < 1e-6
wide = run.y > 1
bunches = np.sum(wide & ~np.roll(wide, 1, axis=0), axis=0)
N_mean = M / bunches
exponent = np.polyfit(np.log(times), np.log(N_mean), 1)[0]
C = np.exp(np.mean(np.log(N_mean**2 / times)))
assert abs(exponent - 0.5) < 0.1     # finite number of bunches in one run
assert 0.05 < C / 24 < 1             # slower than pairing at the full rate

# ---------- example results and neglected effects ----------
N_end = N_mean[-1]
N_int = int(round(N_end))
u_end = steady_bunch(N_int, beta)
rate_end = N_int**2 * pairing_rate(N_int, beta)
hour = l0 * np.sqrt(C * r * 3600)
slowing = 1 / ((1 + eps) * (1 + 3 * eps))
mass = 28.085 * const.atomic_mass
evaporation = pressure * const.torr / np.sqrt(2 * np.pi * mass * const.k * T)
layer_rate = evaporation * omega * 1e-18
sublimation = N_end * layer_rate / (2 * r)

print(f"Temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"Field: {field:.1f} V/cm; effective charge: {charge:.2f} e")
print(f"Mean terrace l0: {l0:.1f} nm; step height: {height:.3f} nm")
print(f"Miscut angle: {np.degrees(np.arctan(height / l0)):.2f} degrees")
print(f"Area per atom: {omega:.4f} nm^2; repulsion A: {A:.3f} eV nm")
print(f"Step mobility k c0 Omega: {mobility:.2e} nm/s")
print(f"Drift parameter f: {f:.3e} 1/nm")
print(f"Rate r: {r:.4f} 1/s; scaled repulsion beta: {beta:.4f}")
print(f"Fastest linear wavelength: {fastest_wavelength:.2f} steps")
print(f"Microscopic check, relative error: {micro_error:.1e}")
for b in (1e-3, 1e-1):
    print(f"beta={b:.3f}, N=128: pairing rate*N^2 = {scaled_rate[b]:.3f}")
    print(f"beta={b:.3f}, N=256: bunch width = {shape[b]:.3f} l0,"
          f" law {width_law(256, b):.3f} l0")
print(f"Quarter-wave rate*N^2 (law 3), N=128: {quarter:.3f}")
print(f"Finite d, eps={e_test:.1f}: rate*N^2 = {finite_d:.3f},"
      f" law {finite_d_law:.3f}")
print(f"Simulated steps: {M}; tau from {times[0]:.1f} to {times[-1]:.1f}")
for i in (0, 8, 16, 24):
    print(f"t={times[i] / r:.0f} s: {bunches[i]} bunches, N={N_mean[i]:.1f},"
          f" separation={N_mean[i] * l0:.0f} nm")
print(f"Fitted coarsening exponent: {exponent:.3f}")
print(f"Coefficient C in N^2 = C tau: {C:.2f}; C/24: {C / 24:.3f}")
print(f"Law at {t_end:.0f} s: separation {l0 * np.sqrt(C * tau_end):.0f} nm")
print(f"Law at 3600 s (extrapolated): separation {hour:.0f} nm"
      f" = {hour / 1000:.2f} um")
print(f"Steady bunch N={N_int}: tightest terrace {l0 * u_end.min():.2f} nm,"
      f" law {l0 * tightest_law(N_int, beta):.2f} nm")
print(f"Steady bunch N={N_int}: width {l0 * u_end[1:].sum():.0f} nm,"
      f" law {l0 * width_law(N_int, beta):.0f} nm")
print(f"Steady bunch N={N_int}: pairing rate*N^2 = {rate_end:.2f}")
print(f"Pairing e-folding time at N={N_int}:"
      f" {N_int**2 / (rate_end * r):.0f} s")
print(f"Neglected diffusion at large N: d={d:.0f} nm, eps={eps:.3f},"
      f" rate factor {slowing:.3f}, separation factor {np.sqrt(slowing):.3f}")
print(f"Neglected sublimation: vapour pressure {pressure:.0e} Torr,"
      f" {layer_rate:.1e} bilayers/s")
print(f"Sublimation flux / drift flux at {t_end:.0f} s: {sublimation:.4f}")
print(f"Weak-drift parameter f*separation: {f * N_end * l0:.1e}")
print("verified")
```

Output:

```
Temperature: 1200 K; kT: 0.1034 eV
Field: 5.0 V/cm; effective charge: 0.10 e
Mean terrace l0: 30.0 nm; step height: 0.314 nm
Miscut angle: 0.60 degrees
Area per atom: 0.0638 nm^2; repulsion A: 0.050 eV nm
Step mobility k c0 Omega: 6.00e+05 nm/s
Drift parameter f: 4.835e-07 1/nm
Rate r: 0.1451 1/s; scaled repulsion beta: 0.1576
Fastest linear wavelength: 5.82 steps
Microscopic check, relative error: 3.1e-06
beta=0.001, N=128: pairing rate*N^2 = 12.001
beta=0.001, N=256: bunch width = 1.607 l0, law 1.643 l0
beta=0.100, N=128: pairing rate*N^2 = 12.012
beta=0.100, N=256: bunch width = 7.512 l0, law 7.625 l0
Quarter-wave rate*N^2 (law 3), N=128: 3.002
Finite d, eps=0.2: rate*N^2 = 6.265, law 6.250
Simulated steps: 900; tau from 16.3 to 130.6
t=112 s: 92 bunches, N=9.8, separation=293 nm
t=225 s: 72 bunches, N=12.5, separation=375 nm
t=450 s: 49 bunches, N=18.4, separation=551 nm
t=900 s: 37 bunches, N=24.3, separation=730 nm
Fitted coarsening exponent: 0.476
Coefficient C in N^2 = C tau: 5.09; C/24: 0.212
Law at 900 s: separation 773 nm
Law at 3600 s (extrapolated): separation 1547 nm = 1.55 um
Steady bunch N=24: tightest terrace 4.11 nm, law 3.90 nm
Steady bunch N=24: width 113 nm, law 121 nm
Steady bunch N=24: pairing rate*N^2 = 12.01
Pairing e-folding time at N=24: 331 s
Neglected diffusion at large N: d=300 nm, eps=0.050, rate factor 0.828, separation factor 0.910
Neglected sublimation: vapour pressure 1e-09 Torr, 1.2e-04 bilayers/s
Sublimation flux / drift flux at 900 s: 0.0102
Weak-drift parameter f*separation: 3.5e-04
verified
```
